# Why a more stable surface adduct can lose its ligand more slowly: verification in Python

```python
"""
Result under test: making a precursor-surface Lewis adduct more stable, with the
transition state and the product held fixed, raises the barrier to ligand
elimination and leaves the overall reaction energy unchanged. The mean time for
a bare site to become product is
    tau = 1/k_in + k_out/(k_in*k_el) + 1/k_el,
and its logarithmic slope against binding energy/kT is the share of the waiting
time that the site spends as adduct.

Symbols (energies in eV, zero = gas precursor + bare site):
  depth    binding energy of the adduct (adduct lies at -depth)
  E_TS     transition state;  E_PROD  product plus released ligand
  S_LOSS   entropy lost on binding at the working pressure, eV/K
  k_in     capture rate per bare site;  k_out  escape rate of the adduct
  k_el     ligand elimination rate of the adduct
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq

EV = sc.e
KB = sc.k / EV                      # eV/K
TEMP = 473.0                        # K
PRESSURE_TORR = 0.1
PRESSURE = PRESSURE_TORR * sc.torr  # Pa
MASS_U = 159.9                      # trimethylindium
MASS = MASS_U * sc.atomic_mass
AREA_NM2 = 0.20
AREA = AREA_NM2 * 1e-18
E_TS, E_PROD, S_LOSS = 0.20, -1.20, 2.0e-3
WEAK, STRONG = 0.70, 1.00
DELTA = STRONG - WEAK
PULSE = 1.0                         # s
KT = KB * TEMP


def rates(depth, ts=E_TS, temp=TEMP, s_loss=S_LOSS, sticking=1.0):
    kt = KB * temp
    k_in = sticking * PRESSURE * AREA / np.sqrt(2*np.pi*MASS*sc.k*temp)
    k_out = k_in * np.exp((-depth + temp*s_loss) / kt)
    k_el = sc.k*temp/sc.h * np.exp(-(ts + depth) / kt)
    return k_in, k_out, k_el


def mean_time(depth, **kw):
    k_in, k_out, k_el = rates(depth, **kw)
    return 1/k_in + k_out/(k_in*k_el) + 1/k_el


def simulate(k_in, k_out, k_el, t_end=None, start_as_adduct=False):
    """Integrate bare, adduct, product, unfinished time, time as adduct."""
    m = np.zeros((5, 5))
    m[0, 0], m[0, 1] = -k_in, k_out
    m[1, 0], m[1, 1] = k_in, -(k_out + k_el)
    m[2, 1] = k_el
    m[3, 0] = m[3, 1] = m[4, 1] = 1.0
    if t_end is None:
        slow = np.min(np.abs(np.linalg.eigvals(m[:2, :2])))
        t_end = 40 / slow
    y0 = np.zeros(5)
    y0[1 if start_as_adduct else 0] = 1.0
    sol = solve_ivp(lambda t, y: m @ y, (0, t_end), y0, method="Radau",
                    jac=m, rtol=1e-7, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


# ---- Energy curve: flux through the barrier over population of the well ----
x = np.linspace(-0.8, 2.0, 28001)   # angstrom; adduct 0, barrier 1, product 2


def smooth(u):
    return 3*u**2 - 2*u**3


base_curve = np.where(
    x < 0, -WEAK + 3*(E_TS + WEAK)*x**2,
    np.where(x < 1, -WEAK + (E_TS + WEAK)*smooth(x),
             E_TS + (E_PROD - E_TS)*smooth(x - 1)))
flat_curve = base_curve - DELTA*np.exp(-(x/0.4)**8)         # same stiffness
stiff_curve = base_curve - DELTA*np.exp(-0.5*(x/0.25)**2)   # stiffer well


def analyse(curve):
    """Adduct, barrier and product energies, rate by quadrature, curvature."""
    middle = np.where((x > 0.5) & (x < 1.5))[0]
    top = middle[np.argmax(curve[middle])]
    low = np.argmin(curve[:top])
    step = x[1] - x[0]
    j = 20
    curvature = (curve[low+j] - 2*curve[low] + curve[low-j]) / (j*step)**2
    population = trapezoid(np.exp(-curve[:top+1]/KT), x[:top+1]) * 1e-10
    speed = np.sqrt(sc.k*TEMP/(2*np.pi*sc.atomic_mass))     # mass 1 u
    rate = speed*np.exp(-curve[top]/KT)/population
    return curve[low], curve[top], curve[top:].min(), rate, curvature


base, flat, stiff = map(analyse, (base_curve, flat_curve, stiff_curve))
omega = np.sqrt(base[4]*EV*1e20/sc.atomic_mass)
harmonic_rate = omega/(2*np.pi)*np.exp(-(base[1]-base[0])/KT)
assert abs(base[3]/harmonic_rate - 1) < 0.05      # anharmonic well
for other in (flat, stiff):
    assert abs(other[1]-base[1]) < 1e-3 and abs(other[2]-base[2]) < 1e-3
    assert abs((other[1]-other[0]) - (base[1]-base[0]) - DELTA) < 1e-3
boltz = np.exp(-DELTA/KT)
assert abs(flat[3]/base[3]/boltz - 1) < 0.01
stiff_gain = np.sqrt(stiff[4]/base[4])
assert abs(stiff[3]/base[3]/(boltz*stiff_gain) - 1) < 0.05   # anharmonic

# ---- Escape rate: detailed balance against direct flux from a 3D well ----
QUANTUM = 5.0e-3                    # eV, each of three soft modes
w = QUANTUM*EV/sc.hbar
r = np.linspace(-2e-10, 2e-10, 4001)
length = trapezoid(np.exp(-0.5*MASS*w**2*r**2/(sc.k*TEMP)), r)
direct_out = (AREA*np.sqrt(sc.k*TEMP/(2*np.pi*MASS))
              * np.exp(-WEAK/KT)/length**3)
gas_states = ((2*np.pi*MASS*sc.k*TEMP/sc.h**2)**1.5 * sc.k*TEMP/PRESSURE)
well_states = (KT/QUANTUM)**3
model_cost = KB*np.log(gas_states/well_states)               # eV/K
balance_out = rates(WEAK, s_loss=model_cost)[1]
assert abs(direct_out/balance_out - 1) < 1e-6

# ---- Site kinetics: integrated rate equations against closed formulas ----
depths = [0.70, 0.80, 0.90, 1.00, 1.10]
table = []
for d in depths:
    ks = rates(d)
    y = simulate(*ks)
    assert abs(y[2] - 1) < 1e-5
    assert abs(y[3]/mean_time(d) - 1) < 1e-4
    assert abs(y[4]*ks[2] - 1) < 1e-4
    h = 0.01
    up, down = simulate(*rates(d+h))[3], simulate(*rates(d-h))[3]
    slope = np.log(up/down)/(2*h/KT)
    assert abs(slope - y[4]/y[3]) < 5e-3          # finite step in depth
    table.append((d, ks, y[3], y[4]/y[3]))
tau_weak, tau_strong = table[0][2], table[3][2]

crossover = TEMP*S_LOSS
y = simulate(*rates(crossover))
cross_share = y[4]/y[3]
assert abs(cross_share - 0.5) < 2e-3              # capture time is small

conversion = []
for d in (WEAK, STRONG):
    done = simulate(*rates(d), t_end=PULSE)[2]
    assert abs(done - (1 - np.exp(-PULSE/mean_time(d)))) < 1e-3
    conversion.append(done)

purge, life = [], []
for d in (WEAK, STRONG):
    _, k_out, k_el = rates(d)
    life.append(1/(k_out + k_el))
    y = simulate(0.0, k_out, k_el, 40*life[-1], True)
    assert abs(y[2]*(k_out + k_el)/k_el - 1) < 1e-3
    purge.append(y[2])
assert abs(purge[0]/purge[1] - 1) < 1e-3

# ---- Transition state that follows part of the stabilization ----
half_ts = E_TS - 0.5*DELTA
half_rates = rates(STRONG, ts=half_ts)
tau_half = simulate(*half_rates)[3]
assert half_rates[2] < rates(WEAK)[2] and tau_half < tau_weak
critical = brentq(lambda a: mean_time(STRONG, ts=E_TS-a*DELTA)
                  - mean_time(WEAK), 0, 1)
assert abs(critical - KT*np.log(tau_strong/tau_weak)/DELTA) < 2e-3

# ---- Size of neglected effects ----
morse_stiffening = np.sqrt(STRONG/WEAK)           # same range, deeper well
IMAG_QUANTUM = 0.12                               # eV, proton-like motion
wigner = 1 + (IMAG_QUANTUM/KT)**2/24
tau_poor = mean_time(WEAK, sticking=0.01)
more_loss = S_LOSS + 0.2e-3
ratio_loss = (mean_time(STRONG, s_loss=more_loss)
              / mean_time(WEAK, s_loss=more_loss))
return_bound = sc.k*TEMP/sc.h*np.exp(-(E_TS-E_PROD)/KT)

print(f"temperature {TEMP:.0f} K, kT = {KT:.5f} eV")
print(f"pressure {PRESSURE_TORR:.2f} Torr, site area {AREA_NM2:.2f} nm2")
print(f"precursor mass {MASS_U:.1f} u")
print(f"transition state {E_TS:.2f} eV, product {E_PROD:.2f} eV")
print(f"entropy lost on binding {1e3*S_LOSS:.2f} meV/K")
print(f"T times entropy loss = crossover depth {crossover:.3f} eV")
print(f"adduct share of time at crossover {cross_share:.3f}")
print(f"attempt factor kT/h = {sc.k*TEMP/sc.h:.3e} /s")
print(f"capture rate k_in = {rates(WEAK)[0]:.3e} /s")
print("energy curve, weak then strong adduct (same stiffness):")
for c in (base, flat):
    print(f"  adduct {c[0]:.2f}, barrier from adduct {c[1]-c[0]:.2f} eV")
    print(f"  elimination step {c[2]-c[0]:.2f}, overall {c[2]:.2f} eV")
print(f"curve rate falls by factor {base[3]/flat[3]:.0f}")
print(f"Boltzmann factor exp(delta/kT) = {1/boltz:.0f}")
print(f"stiffer curve: frequency ratio {stiff_gain:.3f}")
print(f"stiffer curve: rate falls by factor {base[3]/stiff[3]:.0f}")
print("site kinetics by binding energy:")
for d, ks, tau, share in table:
    print(f"  D={d:.2f} eV: barrier {E_TS+d:.2f} eV, G_A {-d+crossover:+.3f} eV")
    print(f"    k_el {ks[2]:.3e} /s, k_out {ks[1]:.3e} /s")
    print(f"    mean time {tau:.4f} s, adduct share {share:.4f}")
print(f"mean-time ratio strong/weak {tau_strong/tau_weak:.2f}")
print(f"converted in {PULSE:.0f} s: weak {conversion[0]:.3f}, "
      f"strong {conversion[1]:.3f}")
print(f"purge, adducts that react: {purge[0]:.2e}, {purge[1]:.2e}")
print(f"purge, adduct lifetime: {life[0]:.2e} s, {life[1]:.2e} s")
print(f"half-following TS: k_el {half_rates[2]:.1f} /s, time {tau_half:.4f} s")
print(f"critical following fraction {critical:.3f}")
print("neglected effects:")
print(f"  soft-mode estimate of translational binding cost {1e3*model_cost:.2f} meV/K "
      f"(modes {1e3*QUANTUM:.0f} meV)")
print(f"  0.2 meV/K more entropy loss: time ratio {ratio_loss:.2f}")
print(f"  Morse stiffening: k_el of strong adduct x {morse_stiffening:.2f}")
print(f"  lowest-order tunnelling (quantum {IMAG_QUANTUM:.2f} eV): both k_el x {wigner:.2f}")
print(f"  sticking 0.01: weak-adduct time {tau_poor:.4f} s")
print(f"  0.1 eV error in a barrier: factor {np.exp(0.1/KT):.1f}")
print(f"  ligand return, upper bound {return_bound:.2e} /s")
for t in (423.0, 523.0):
    ratio = mean_time(STRONG, temp=t)/mean_time(WEAK, temp=t)
    print(f"  at {t:.0f} K: time ratio strong/weak {ratio:.2f}")
print("done: every assertion held")
```

Printed output:

```
temperature 473 K, kT = 0.04076 eV
pressure 0.10 Torr, site area 0.20 nm2
precursor mass 159.9 u
transition state 0.20 eV, product -1.20 eV
entropy lost on binding 2.00 meV/K
T times entropy loss = crossover depth 0.946 eV
adduct share of time at crossover 0.500
attempt factor kT/h = 9.856e+12 /s
capture rate k_in = 2.555e+04 /s
energy curve, weak then strong adduct (same stiffness):
  adduct -0.70, barrier from adduct 0.90 eV
  elimination step -0.50, overall -1.20 eV
  adduct -1.00, barrier from adduct 1.20 eV
  elimination step -0.20, overall -1.20 eV
curve rate falls by factor 1564
Boltzmann factor exp(delta/kT) = 1572
stiffer curve: frequency ratio 1.375
stiffer curve: rate falls by factor 1135
site kinetics by binding energy:
  D=0.70 eV: barrier 0.90 eV, G_A +0.246 eV
    k_el 2.537e+03 /s, k_out 1.068e+07 /s
    mean time 0.1652 s, adduct share 0.0024
  D=0.80 eV: barrier 1.00 eV, G_A +0.146 eV
    k_el 2.182e+02 /s, k_out 9.182e+05 /s
    mean time 0.1694 s, adduct share 0.0271
  D=0.90 eV: barrier 1.10 eV, G_A +0.046 eV
    k_el 1.876e+01 /s, k_out 7.897e+04 /s
    mean time 0.2181 s, adduct share 0.2444
  D=1.00 eV: barrier 1.20 eV, G_A -0.054 eV
    k_el 1.614e+00 /s, k_out 6.791e+03 /s
    mean time 0.7846 s, adduct share 0.7899
  D=1.10 eV: barrier 1.30 eV, G_A -0.154 eV
    k_el 1.388e-01 /s, k_out 5.841e+02 /s
    mean time 7.3711 s, adduct share 0.9776
mean-time ratio strong/weak 4.75
converted in 1 s: weak 0.998, strong 0.720
purge, adducts that react: 2.38e-04, 2.38e-04
purge, adduct lifetime: 9.36e-08 s, 1.47e-04 s
half-following TS: k_el 64.0 /s, time 0.0198 s
critical following fraction 0.212
neglected effects:
  soft-mode estimate of translational binding cost 1.89 meV/K (modes 5 meV)
  0.2 meV/K more entropy loss: time ratio 1.37
  Morse stiffening: k_el of strong adduct x 1.20
  lowest-order tunnelling (quantum 0.12 eV): both k_el x 1.36
  sticking 0.01: weak-adduct time 0.1691 s
  0.1 eV error in a barrier: factor 11.6
  ligand return, upper bound 1.19e-02 /s
  at 423 K: time ratio strong/weak 68.11
  at 523 K: time ratio strong/weak 1.36
done: every assertion held
```
